# Density and magnetisation in a Kramers doublet, and the Hohenberg-Kohn map: test program

```python
"""Kramers doublets and the Hohenberg-Kohn map for an odd electron number.

Result under test: in a twofold ground level {psi, T psi} of a time-reversal
invariant Hamiltonian with odd N, every state has the same density n.  The
magnetisation is m = M u, with u the Bloch vector of the state; it tells all
states apart only if the Gram matrix G = sum M^T M is positive definite.
The density fixes the potential v up to a constant, but not the state.

Model: electrons on 4 sites, hopping -t exp(i angle axis.sigma), on-site
repulsion U, easy-axis term -D Sz^2, site potentials v.  Energies in eV.
m is the expectation value of sigma on each site (dimensionless).
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize

SITES = 4
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
X, Y, Z = np.eye(3)
rng = np.random.default_rng(7)


class Sector:
    """Operators in the space of a fixed number of electrons."""

    def __init__(self, electrons):
        dets = list(combinations(range(2 * SITES), electrons))
        where = {d: k for k, d in enumerate(dets)}
        size = len(dets)
        self.move = np.zeros((2 * SITES, 2 * SITES, size, size))
        for col, det in enumerate(dets):
            for k, q in enumerate(det):
                rest = det[:k] + det[k + 1:]
                for p in range(2 * SITES):
                    if p not in rest:
                        below = sum(r < p for r in rest)
                        row = where[tuple(sorted(rest + (p,)))]
                        self.move[p, q, row, col] = (-1) ** (k + below)
        site = [np.diag(np.eye(SITES)[i]) for i in range(SITES)]
        self.n = np.array([self.one_body(np.kron(s, np.eye(2)))
                           for s in site])
        self.m = np.array([[self.one_body(np.kron(s, a)) for a in SIGMA]
                           for s in site])
        self.spin = self.m.sum(axis=0) / 2
        self.flip = expm(-1j * np.pi * self.spin[1])
        self.double = sum(self.move[2*i, 2*i] @ self.move[2*i+1, 2*i+1]
                          for i in range(SITES))

    def one_body(self, h):
        return np.einsum('pq,pqij->ij', h, self.move)

    def reverse(self, psi):
        return self.flip @ psi.conj()


def hopping(bonds, angle, t=1.0):
    h = np.zeros((2 * SITES, 2 * SITES), complex)
    for i, j, axis in bonds:
        block = -t * expm(1j * angle * np.einsum('a,aij->ij', axis, SIGMA))
        h[2*i:2*i+2, 2*j:2*j+2] = block
        h[2*j:2*j+2, 2*i:2*i+2] = block.conj().T
    return h


def mean(op, psi):
    return np.real(np.vdot(psi, op @ psi))


def means(ops, left, right):
    return np.einsum('i,...ij,j->...', left.conj(), ops, right)


def doublet(sec, H):
    """Ground doublet; psi diagonalises total sigma_z, phase set by sigma_x."""
    e, c = np.linalg.eigh(H)
    assert e[1] - e[0] < 1e-9 and e[2] - e[1] > 1e-2
    pair = c[:, :2]
    w = np.linalg.eigh(pair.conj().T @ sec.spin[2] @ pair)[1]
    psi = pair @ w[:, 1]
    off = np.vdot(psi, sec.spin[0] @ sec.reverse(psi))
    psi = psi * np.exp(0.5j * np.angle(off))
    return e, psi, sec.reverse(psi)


def magnetic_map(sec, psi, partner):
    """M[site, spin component, Bloch component]."""
    off = means(sec.m, psi, partner)
    return np.stack([off.real, -off.imag, means(sec.m, psi, psi).real], -1)


def bloch_state(u, psi, partner):
    theta, phi = np.arccos(np.clip(u[2], -1, 1)), np.arctan2(u[1], u[0])
    return (np.cos(theta / 2) * psi
            + np.exp(1j * phi) * np.sin(theta / 2) * partner)


def random_unit():
    u = rng.normal(size=3)
    return u / np.linalg.norm(u)


def show(label, values, unit=''):
    text = ' '.join(f'{x:9.5f}' for x in np.atleast_1d(values))
    print(f'{label}: {text} {unit}'.rstrip())


three, two = Sector(3), Sector(2)
ring = [(0, 1), (1, 2), (2, 3), (3, 0)]
bonds = [(0, 1, Z), (1, 2, X), (2, 3, Y), (3, 0, X), (0, 2, Z)]
angle, U = 0.5, 4.0
v = np.array([-0.6, 0.2, 0.5, -0.1])
h_hop = hopping(bonds, angle)
F = three.one_body(h_hop) + U * three.double


def with_potential(fixed, pot):
    return fixed + np.einsum('i,ijk->jk', pot, three.n)


# Time reversal: square, invariance, and the role of odd N for any state.
H = with_potential(F, v)
T2 = three.flip @ three.flip.conj()
assert np.allclose(T2, -np.eye(len(T2)))
assert np.allclose(two.flip @ two.flip.conj(), np.eye(len(two.flip)))
assert np.allclose(three.flip @ H.conj() @ three.flip.conj().T, H)
cross = {}
for name, sec in (('odd', three), ('even', two)):
    size = len(sec.flip)
    x = rng.normal(size=size) + 1j * rng.normal(size=size)
    x /= np.linalg.norm(x)
    cross[name] = np.abs(means(sec.n, x, sec.reverse(x))).max()
assert cross['odd'] < 1e-12 and cross['even'] > 1e-3

# Explicit states of the doublet: density, even observables, magnetisation.
energy, psi, partner = doublet(three, H)
assert abs(np.vdot(psi, partner)) < 1e-12
assert np.allclose(H @ partner, energy[0] * partner, atol=1e-9)
density = means(three.n, psi, psi).real
M = magnetic_map(three, psi, partner)
gram = np.einsum('iab,iac->bc', M, M)
correlation = sum(three.m[0, a] @ three.m[2, a] for a in range(3))
spread = 0.0
for _ in range(30):
    u = random_unit()
    state = bloch_state(u, psi, partner)
    spread = max(spread, np.abs(means(three.n, state, state)
                                - density).max())
    assert np.allclose(means(three.m, state, state), M @ u, atol=1e-9)
    for even in (three.double, correlation, F):
        assert abs(mean(even, state) - mean(even, psi)) < 1e-9
assert spread < 1e-10
gram_values = np.linalg.eigvalsh(gram)
assert gram_values[0] > 1e-3

# Without spin-orbit coupling, S = 1/2: M = s(site) times one rotation.
H_free = with_potential(three.one_body(hopping(bonds, 0.0))
                        + U * three.double, v)
_, a, b = doublet(three, H_free)
M_free = magnetic_map(three, a, b)
R = M_free.sum(axis=0)
assert np.allclose(R.T @ R, np.eye(3), atol=1e-8)
s_free = np.einsum('iab,ab->i', M_free, R) / 3
assert np.allclose(M_free, s_free[:, None, None] * R, atol=1e-8)

# Independent electrons: M^T M = n_open^2, n_open from the orbital problem.
_, a, b = doublet(three, with_potential(three.one_body(h_hop), v))
M_ind = magnetic_map(three, a, b)
orbitals = np.linalg.eigh(h_hop + np.diag(np.repeat(v, 2)))[1]
n_open = (np.abs(orbitals[:, 2]) ** 2).reshape(SITES, 2).sum(axis=1)
for i in range(SITES):
    assert np.allclose(M_ind[i].T @ M_ind[i], n_open[i]**2 * np.eye(3),
                       atol=1e-8)


# Density-to-potential map.
def ground(pot):
    e, c = np.linalg.eigh(with_potential(F, pot))
    return e[0], means(three.n, c[:, 0], c[:, 0]).real


def support_rank(state):
    occupied = np.einsum('ikk->ki', three.n).real[np.abs(state)**2 > 1e-10]
    return np.linalg.matrix_rank(
        np.hstack([occupied, -np.ones((len(occupied), 1))]))


assert support_rank(psi) == SITES  # only a constant shift is left free
step = 1e-4
slope = np.array([(ground(v + step * d)[0] - ground(v - step * d)[0])
                  / (2 * step) for d in np.eye(SITES)])
assert np.allclose(slope, density, atol=1e-6)
for _ in range(30):
    v1, v2 = rng.uniform(-1, 1, (2, SITES))
    v1, v2 = v1 - v1.mean(), v2 - v2.mean()
    assert (v1 - v2) @ (ground(v1)[1] - ground(v2)[1]) < -1e-6


def minus_legendre(pot):
    e, dens = ground(pot)
    return pot @ density - e, density - dens


found = minimize(minus_legendre, np.zeros(SITES), jac=True, method='BFGS',
                 options={'gtol': 1e-9}).x
found -= found.mean()
assert np.allclose(found, v - v.mean(), atol=1e-5)
F_value = energy[0] - v @ density
assert abs(F_value - mean(F, partner)) < 1e-9

# Weak field along x on the first site: linear splitting and selected state.
field = 1e-4
e_b, c_b = np.linalg.eigh(H + field * three.m[0, 0])
b_vec = M[0, 0]
b_len = np.linalg.norm(b_vec)
assert b_len > 1e-3
assert abs((e_b[1] - e_b[0]) / (2 * field) - b_len) < 1e-6
u_field = -b_vec / b_len
m_field = means(three.m, c_b[:, 0], c_b[:, 0]).real
assert np.allclose(m_field, M @ u_field, atol=2e-3)

# Exception: conserved Sz and a ground doublet with Sz = +-3/2.
angle_x, U_x, D_x = 0.2, 20.0, 1.0
F_x = (three.one_body(hopping([(i, j, Z) for i, j in ring], angle_x))
       + U_x * three.double - D_x * three.spin[2] @ three.spin[2])
e_x, up, down = doublet(three, with_potential(F_x, v))
sz_x = mean(three.spin[2], up)
assert abs(sz_x - 1.5) < 1e-9 and support_rank(up) == SITES
M_x = magnetic_map(three, up, down)
gram_x = np.linalg.eigvalsh(np.einsum('iab,iac->bc', M_x, M_x))
assert abs(gram_x[1]) < 1e-12 and gram_x[2] > 0.1
right = np.einsum('pqij,j->pqi', three.move, down).reshape(-1, len(down))
left = np.einsum('pqij,j->pqi', three.move, up).reshape(-1, len(up))
one_body_link = np.abs(right @ up.conj()).max()
two_body_link = np.abs(left.conj() @ right.T).max()
assert one_body_link < 1e-10 and two_body_link < 1e-10
raise3 = np.linalg.matrix_power(three.spin[0] + 1j * three.spin[1], 3)
three_body_link = abs(np.vdot(up, raise3 @ down))
assert three_body_link > 1e-2
density_x = means(three.n, up, up).real
three_body = (raise3 + raise3.conj().T) / 2
equator, odd_values = [], []
for phi in (0.0, np.pi / 3, np.pi / 2, np.pi):
    state = bloch_state([np.cos(phi), np.sin(phi), 0], up, down)
    equator.append(np.abs(means(three.m, state, state)).max())
    odd_values.append(mean(three_body, state))
    assert np.allclose(means(three.n, state, state), density_x, atol=1e-9)
assert max(equator) < 1e-10 and np.ptp(odd_values) > 1e-2

print('MAIN MODEL: 3 electrons, 4 sites, 5 bonds, hopping t = 1 eV')
show('spin rotation parameter on each bond', angle, 'rad')
show('on-site repulsion U', U, 'eV')
show('site potentials v', v, 'eV')
show('four lowest energies', energy[:4], 'eV')
show('density on sites 1-4, every state', density, 'electrons')
print(f'largest density change over 30 random states: {spread:.0e} electrons')
for label, u in (('+z', Z), ('-z', -Z), ('+x', X)):
    state = bloch_state(u, psi, partner)
    for i, row in enumerate(means(three.m, state, state).real):
        show(f'm (x,y,z), Bloch vector {label}, site {i + 1}', row)
show('eigenvalues of Gram matrix G', gram_values)
show('double occupancy, every state', mean(three.double, psi))
show('potential recovered from density', found, 'eV')
show('universal functional F[n]', F_value, 'eV')
print(f'max |<x|n|Tx>|, random x, N=3: {cross["odd"]:.0e}; '
      f'N=2: {cross["even"]:.4f}')
show('no spin-orbit: s on sites 1-4', s_free)
show('independent electrons: n_open on sites 1-4', n_open, 'electrons')
show('local field along x on site 1', field * 1e3, 'meV')
show('splitting from diagonalisation', (e_b[1] - e_b[0]) * 1e3, 'meV')
show('splitting from 2|b|', 2 * field * b_len * 1e3, 'meV')
show('Bloch vector selected by the field', u_field)
print('EXCEPTION: 4-site ring, 3 electrons, t = 1 eV, same v')
show('spin rotation parameter about z', angle_x, 'rad')
show('repulsion U and anisotropy D', [U_x, D_x], 'eV')
show('three lowest energies', e_x[:3], 'eV')
show('Sz of the first partner', sz_x, 'hbar')
show('density on sites 1-4', density_x, 'electrons')
show('eigenvalues of Gram matrix G', np.abs(gram_x))
print(f'largest |m| on the equator: {max(equator):.0e}')
print(f'largest one-, two-body link of partners: '
      f'{one_body_link:.0e}, {two_body_link:.0e}')
show('three-body link |<psi|S+^3|T psi>|', three_body_link, 'hbar^3')
show('three-body value at phi = 0, 60, 90, 180 deg', odd_values, 'hbar^3')
print('finished without a failed check')
```

Printed output:

```
MAIN MODEL: 3 electrons, 4 sites, 5 bonds, hopping t = 1 eV
spin rotation parameter on each bond:   0.50000 rad
on-site repulsion U:   4.00000 eV
site potentials v:  -0.60000   0.20000   0.50000  -0.10000 eV
four lowest energies:  -3.95152  -3.95152  -2.74598  -2.74598 eV
density on sites 1-4, every state:   0.82814   0.73555   0.58489   0.85142 electrons
largest density change over 30 random states: 4e-16 electrons
m (x,y,z), Bloch vector +z, site 1:   0.06181   0.09922  -0.12308
m (x,y,z), Bloch vector +z, site 2:   0.06874  -0.06296   0.39904
m (x,y,z), Bloch vector +z, site 3:   0.04754   0.06063  -0.06429
m (x,y,z), Bloch vector +z, site 4:   0.05279   0.01017   0.62365
m (x,y,z), Bloch vector -z, site 1:  -0.06181  -0.09922   0.12308
m (x,y,z), Bloch vector -z, site 2:  -0.06874   0.06296  -0.39904
m (x,y,z), Bloch vector -z, site 3:  -0.04754  -0.06063   0.06429
m (x,y,z), Bloch vector -z, site 4:  -0.05279  -0.01017  -0.62365
m (x,y,z), Bloch vector +x, site 1:  -0.03764   0.07302   0.04760
m (x,y,z), Bloch vector +x, site 2:   0.36867   0.12923  -0.04984
m (x,y,z), Bloch vector +x, site 3:  -0.04082   0.02807   0.05769
m (x,y,z), Bloch vector +x, site 4:   0.60123  -0.08415  -0.05546
eigenvalues of Gram matrix G:   0.51336   0.60066   0.60362
double occupancy, every state:   0.20767
potential recovered from density:  -0.60000   0.20000   0.50000  -0.10000 eV
universal functional F[n]:  -3.80905 eV
max |<x|n|Tx>|, random x, N=3: 6e-17; N=2: 0.2071
no spin-orbit: s on sites 1-4:  -0.10582   0.52409  -0.03543   0.61716
independent electrons: n_open on sites 1-4:   0.09888   0.30671   0.11327   0.48114 electrons
local field along x on site 1:   0.10000 meV
splitting from diagonalisation:   0.01484 meV
splitting from 2|b|:   0.01484 meV
Bloch vector selected by the field:   0.50713  -0.22183  -0.83283
EXCEPTION: 4-site ring, 3 electrons, t = 1 eV, same v
spin rotation parameter about z:   0.20000 rad
repulsion U and anisotropy D:  20.00000   1.00000 eV
three lowest energies:  -4.29129  -4.29129  -2.63937 eV
Sz of the first partner:   1.50000 hbar
density on sites 1-4:   0.87209   0.72305   0.60721   0.79764 electrons
eigenvalues of Gram matrix G:   0.00000   0.00000   2.28829
largest |m| on the equator: 1e-15
largest one-, two-body link of partners: 1e-15, 1e-15
three-body link |<psi|S+^3|T psi>|:   5.98119 hbar^3
three-body value at phi = 0, 60, 90, 180 deg:  -2.46541   0.23327   1.69276   2.46541 hbar^3
finished without a failed check
```
